# Step-like onset of tunnelling between parallel two-dimensional electron and hole subbands

An electron layer and a hole layer face each other across a thin semiconductor body. Their states are coupled by 0.20 meV, and the in-plane masses are 0.05 and 0.10 free-electron masses. The golden rule gives no tunnelling current while the valence subband top lies below the conduction subband bottom. Once the subbands overlap it gives 8.5 µA/µm², and the same value at twice the overlap. A larger overlap opens no additional current, although the tunnelling electrons then have a larger in-plane momentum. The theorem below explains this, and the propositions after it say when a real current can follow it.

## Setting and assumptions

Hartree atomic units are used ($\hbar=m_0=e=1$) until the example. With $\mathbf k$ the in-plane momentum, the subbands are

$$E_c(k)=E_e+\frac{k^2}{2m_e},\qquad E_v(k)=E_h-\frac{k^2}{2m_h}.$$

Both masses are positive. The overlap and reduced mass are

$$\Delta=E_h-E_e,\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.$$

The assumptions are:

1. The body is uniform in the plane, so $\langle v,\mathbf k'|H'|c,\mathbf k\rangle=M\,\delta_{\mathbf k\mathbf k'}$. The states are normalized in the area $A$, and $M$ is an energy independent of $A$ and $\mathbf k$.
2. There are $g=2$ spin states, each coupled to one partner.
3. Valence states are full and conduction states empty.
4. The golden rule applies. Propositions 1 and 2 examine this condition.

$J$ denotes the magnitude of the charge transferred per unit area and time.

## The step

**Theorem.** Under these assumptions, for $\Delta\neq0$,

$$J=g\,\mu\,|M|^2\,\theta(\Delta),$$

where $\theta$ is 1 for positive and 0 for negative argument.

**Lemma (joint density).** Let $\varepsilon=k^2/2\mu$. After integration over the direction of $\mathbf k$,

$$\frac{d^2k}{(2\pi)^2}\to\frac{\mu}{2\pi}\,d\varepsilon,\qquad \varepsilon\ge0 .$$

*Proof.* The angle contributes $2\pi$, leaving $k\,dk/2\pi$. Since $d\varepsilon=k\,dk/\mu$, we have $k\,dk=\mu\,d\varepsilon$. ∎

*Proof of the theorem.* The golden-rule rate out of one valence state is

$$w_{\mathbf k}=2\pi\sum_{\mathbf k'}|M|^2\delta_{\mathbf k\mathbf k'}\,\delta\big(E_c(k')-E_v(k)\big)=2\pi|M|^2\delta\big(E_c(k)-E_v(k)\big).$$

The energy difference, or detuning, is

$$\delta_k=E_c-E_v=\frac{k^2}{2}\left(\frac1{m_e}+\frac1{m_h}\right)-(E_h-E_e)=\varepsilon-\Delta .$$

Summing over spin and momentum and dividing by $A$, with $A^{-1}\sum_{\mathbf k}\to\int d^2k/(2\pi)^2$, gives

$$J=g\,2\pi|M|^2\,\frac{\mu}{2\pi}\int_0^\infty d\varepsilon\,\delta(\varepsilon-\Delta)=g\mu|M|^2\theta(\Delta).$$

The last integral is 1 if $\Delta$ lies inside the range and 0 if it lies below it. ∎

Energy conservation selects a ring of radius $k_\Delta=\sqrt{2\mu\Delta}$. Its circumference grows as $k_\Delta$, but the detuning changes across it with slope $k_\Delta/\mu$, so the width of the ring per unit energy falls as $1/k_\Delta$. The product is constant. In $d$ dimensions the same count gives $k^{d-1}dk\propto\varepsilon^{d/2-1}d\varepsilon$, which is constant for $d=2$.

**Remark 1 (elliptical masses).** If both subbands have the same principal axes, then $\varepsilon=k_x^2/2\mu_x+k_y^2/2\mu_y$. Setting $k_i=\sqrt{\mu_i}\,q_i$ gives $\varepsilon=q^2/2$ and $d^2k=\sqrt{\mu_x\mu_y}\,d^2q$. The step remains, with $\mu$ replaced by $\sqrt{\mu_x\mu_y}$.

**Remark 2 (momentum-dependent coupling).** If $M$ depends on $k=|\mathbf k|$, the delta function evaluates it on the ring:

$$J=g\mu|M(k_\Delta)|^2\theta(\Delta).$$

A finite jump therefore needs $M(0)\ne0$. For $M=ak$ the current is $2g\mu^2|a|^2\Delta$, a linear onset.

These results were tested by summing the golden rule over the discrete momenta of a square box of side 800, with the delta function replaced by a Gaussian of width 0.02. For masses 0.4 and 0.6 and overlaps 0.3, 0.6 and 1.0, the ratio of sum to theorem was 1.00000; at overlap $-0.2$ the sum vanished to within $10^{-12}$. Electron masses (0.3, 0.6) and hole masses (0.5, 1.1) along the two axes also gave 1.00000. The linear onset agreed to within 0.2%.

## Why a rate exists

Each valence state has one partner, and two coupled levels oscillate. A steady transfer can arise when many pairs with different detunings are added.

**Proposition 1.** Start from full valence and empty conduction states at $t=0$, without contacts. For $\Delta\gg|M|$ and $\Delta t\gg1$, the transferred density is

$$n(t)\simeq g\mu|M|^2\int_0^tJ_0(2|M|t')\,dt',$$

where $J_0$ is the Bessel function. The golden rule holds for $1/\Delta\ll t\ll1/(2|M|)$.

*Proof.* Subtract the mean energy of a pair with detuning $\delta$. In the order $(v,c)$ its Hamiltonian is

$$h=\begin{pmatrix}-\delta/2&M\\M^*&\delta/2\end{pmatrix},\qquad h^2=\frac{\Omega^2}{4}\,\mathbf 1,\qquad \Omega^2=\delta^2+4|M|^2 .$$

Hence $e^{-iht}=\cos(\Omega t/2)-i(2h/\Omega)\sin(\Omega t/2)$. The squared off-diagonal element is the transfer probability

$$P=\frac{4|M|^2}{\Omega^2}\sin^2\frac{\Omega t}{2}=\frac{2|M|^2}{\Omega^2}(1-\cos\Omega t).$$

By the lemma, $n=(g\mu/2\pi)\int_{-\Delta}^{\infty}P\,d\delta$. Extend the lower limit to $-\infty$. Because $P\le4|M|^2/\delta^2$, the added integral is at most $4|M|^2/\Delta$. The full integral, found below, is $2\pi|M|^2\int_0^tJ_0(2|M|t')\,dt'$. It is close to $2\pi|M|^2t$ for $2|M|t\ll1$ and of order $\pi|M|$ at later times. The relative error is therefore of order $1/(\Delta t)$ or $|M|/\Delta$, whichever is larger, and both are small.

Now take the Laplace transform in time:

$$\int_0^\infty e^{-st}P\,dt=\frac{2|M|^2}{\Omega^2}\left(\frac1s-\frac{s}{s^2+\Omega^2}\right)=\frac{2|M|^2}{s(s^2+\Omega^2)} .$$

All integrands are non-negative, so the integrals may be exchanged. Using $\int_{-\infty}^{\infty}d\delta/(\delta^2+b^2)=\pi/b$ with $b^2=s^2+4|M|^2$,

$$\hat n(s)=\frac{g\mu}{2\pi}\,\frac{2\pi|M|^2}{s\sqrt{s^2+4|M|^2}}=\frac{g\mu|M|^2}{s\sqrt{s^2+4|M|^2}} .$$

The factor $1/s$ represents integration over time. To identify the square root, use $J_0(x)=\pi^{-1}\int_0^\pi\cos(x\cos\phi)\,d\phi$. The transform of $J_0(at)$ is

$$\frac1\pi\int_0^\pi\frac{s\,d\phi}{s^2+a^2\cos^2\phi}=\frac1\pi\int_{-\infty}^{\infty}\frac{s\,du}{s^2u^2+s^2+a^2}=\frac1{\sqrt{s^2+a^2}} .$$

The integrand has period $\pi$, so the interval was shifted to $(-\pi/2,\pi/2)$ before substituting $u=\tan\phi$. With $a=2|M|$ the formula follows. For $2|M|t\ll1$, $J_0\simeq1$ and $n\simeq g\mu|M|^2t$. ∎

Below onset, $\delta\ge|\Delta|$ for every pair. The same bound gives $n\le(g\mu/2\pi)\,4|M|^2/|\Delta|$ at all times, so the long-time average rate vanishes.

Diagonalizing all pairs for $m_e=m_h=1$, $\Delta=20$ and $M=0.02$ gave transferred densities of 0.984 of the golden-rule value at $2Mt=0.4$ and 0.712 at $2Mt=2$. Both agree with the Bessel law within the tested 0.5%. The rate fades because the pairs near resonance have been depleted. Full valence and empty conduction states at the start do not suffice for a steady current: contacts must maintain them.

## The steady current

**Proposition 2.** Let non-interacting electrons refill each valence state from a full reservoir at rate $\Gamma_v$ and leave each conduction state into an empty one at rate $\Gamma_c$, both independent of energy and momentum. Define

$$\eta=\frac{\Gamma_v+\Gamma_c}{2},\qquad \eta'=\eta\sqrt{1+\frac{4|M|^2}{\Gamma_v\Gamma_c}} .$$

Then the steady current is

$$J=g\mu|M|^2\,\frac{\eta}{\eta'}\left[\frac12+\frac1\pi\arctan\frac{\Delta}{\eta'}\right].$$

*Proof.* Let $C$ be the one-particle density matrix of a pair and $I=i(MC_{cv}-M^*C_{vc})$ the flow from $v$ to $c$. Coherent evolution, refilling and draining give

$$\dot C_{vv}=\Gamma_v(1-C_{vv})-I,\qquad \dot C_{cc}=I-\Gamma_cC_{cc},$$

$$\dot C_{cv}=-(\eta+i\delta)C_{cv}-iM^*(C_{vv}-C_{cc}).$$

The coherence decays at half the sum of the two rates because each amplitude decays at half its population rate. In the steady state the last equation gives

$$C_{cv}=-\frac{iM^*(C_{vv}-C_{cc})}{\eta+i\delta}.$$

Since $C_{vc}=C_{cv}^*$, the flow is $I=2\,\mathrm{Re}(iMC_{cv})$, so

$$I=R\,(C_{vv}-C_{cc}),\qquad R=\frac{2|M|^2\eta}{\delta^2+\eta^2}.$$

The population equations give $C_{vv}=1-I/\Gamma_v$ and $C_{cc}=I/\Gamma_c$. Therefore

$$C_{vv}-C_{cc}=1-sI,\qquad s=\frac1{\Gamma_v}+\frac1{\Gamma_c}=\frac{2\eta}{\Gamma_v\Gamma_c}.$$

Solving $I=R(1-sI)$ yields

$$I=\frac{R}{1+sR}=\frac{2|M|^2\eta}{\delta^2+\eta^2+2|M|^2\eta s}=\frac{2|M|^2\eta}{\delta^2+\eta'^2},$$

because $2|M|^2\eta s=4|M|^2\eta^2/(\Gamma_v\Gamma_c)$. Finally,

$$J=\frac{g\mu}{2\pi}\int_{-\Delta}^{\infty}I\,d\delta=\frac{g\mu}{2\pi}\,\frac{2|M|^2\eta}{\eta'}\left[\frac\pi2+\arctan\frac\Delta{\eta'}\right],$$

which is the stated result. ∎

The equations for $C$ were also solved numerically and integrated over detuning. In four cases, with overlaps from $-2$ to 5, couplings from 0.1 to 1.0 and rates from 0.4 to 1.5, the result agreed with the formula to within one part in $10^4$.

**Two limits.** If $4|M|^2\ll\Gamma_v\Gamma_c$, then $\eta'\to\eta$ and the plateau is that of the theorem. The step becomes sharp when $\eta\ll|\Delta|$. In the opposite limit, $4|M|^2\gg\Gamma_v\Gamma_c$, the plateau becomes $g\mu|M|\sqrt{\Gamma_v\Gamma_c}/2$: the contacts limit the current, which is linear in $|M|$.

Far below onset, $\frac12+\frac1\pi\arctan(\Delta/\eta')\simeq\eta'/(\pi|\Delta|)$, so $J\simeq g\mu|M|^2\eta/(\pi|\Delta|)$. This slow tail comes from the energy-independent rates. It should not be read as the off-current of a device whose contacts have a band edge.

## How constant is the matrix element?

**Proposition 3.** Consider an isotropic two-band barrier with gap $E_g$, interband velocity $v$ and uniform field force $F$. In the semiclassical approximation, with a constant prefactor and fixed $F$,

$$|M(k_\Delta)|^2=|M(0)|^2e^{-\Delta/\Delta_*},\qquad \Delta_*=\frac{F}{2\pi\mu v}.$$

*Proof.* Measured from the local midgap, the energy obeys $E^2=E_g^2/4+v^2(k^2+k_z^2)$. Along the tunnelling path $E=Fz$ and $k_z=i\kappa$. With $B^2=E_g^2/4+v^2k^2$ this gives $v\kappa=\sqrt{B^2-F^2z^2}$. The exponent of the tunnelling probability is

$$S=2\int_{-B/F}^{B/F}\kappa\,dz=\frac2v\,\frac{\pi B^2}{2F}=\frac{\pi(E_g^2/4+v^2k^2)}{vF},$$

since the integral is the area of a half-ellipse with semi-axes $B/F$ and $B$. With $|M|^2\propto e^{-S}$, the $k$-dependent factor is $e^{-\pi vk^2/F}$. Inserting $k^2=2\mu\Delta$ gives the claim. ∎

The plateau is flat for $\Delta\ll\Delta_*$ and declines beyond that range.

## Worked example

The parameters are rough values for an electron–hole bilayer tunnel transistor made of InGaAs lattice-matched to InP: gap 0.75 eV, bulk electron mass 0.04, field 0.6 MV/cm and a light-hole-like valence subband. This field is above the breakdown field of bulk InGaAs, so the example assumes that impact ionization and defect leakage are absent in the thin body. The reduced mass is

$$\mu=\frac{0.05\times0.10}{0.15}=0.0333 .$$

Restoring units, the golden rule carries $2\pi/\hbar$ and the joint density is $\mu/(2\pi\hbar^2)$, so $J=eg\mu|M|^2/\hbar^3$. With $\mu=3.04\times10^{-32}$ kg and $M=0.20$ meV $=3.20\times10^{-23}$ J,

$$J=\frac{(1.602\times10^{-19})(2)(3.04\times10^{-32})(3.20\times10^{-23})^2}{(1.055\times10^{-34})^3}\ \mathrm{A/m^2}.$$

This is 8.5 µA/µm², or 850 A/cm². If edge effects are neglected, a gate 50 nm long then carries $8.5\times0.050=0.43$ µA per µm of width. This neglect is rough: at 0.6 MV/cm the gap and the two confinement energies require a body about 22 nm thick, with a drop of about 1.3 V, nearly half the gate length.

For contact widths $\hbar\Gamma_v=\hbar\Gamma_c=2$ meV, the finite coupling lowers the plateau by the factor $1/\sqrt{1+4(0.2)^2/2^2}=0.981$. The broadened current is 0.54 µA/µm² at an overlap of $-10$ meV, 4.2 at zero and 7.8 at $+10$ meV. At zero overlap half of the resonance lies in the allowed range, which gives $0.981/2=0.490$ of the ideal plateau.

At 10 meV overlap the relevant times are ordered as the theory requires: $\hbar/\Delta=0.07$ ps, $\hbar/\Gamma=0.33$ ps and $\hbar/2M=1.65$ ps. Contacts renew the populations before the pairs complete an appreciable oscillation. The widths are plausible for this gate: $\hbar$ divided by the transit time over 50 nm is 2.9 meV for electrons and 1.4 meV for holes at the crossing momentum. These estimates vanish as $k_\Delta\to0$, so constant widths are least reliable at the onset itself.

The chosen coupling can be compared with the barrier. Expanding the two-band dispersion at small momentum gives $v^2=E_g/2m$, with $m$ the bulk mass, hence $\hbar v=0.845$ eV nm and $S=8.71$ at $k=0$. This takes equal electron and light-hole masses; with 0.041 and 0.052 the exponent is 9.33 and the current falls by a factor 0.54. A rough rule takes $M$ as the level spacing over $2\pi$ times $e^{-S/2}$. For an assumed spacing of 0.10 eV it gives 0.20 meV. If the field alone confines the carriers, the two-band spacing is nearer 0.22 eV. The rule then gives 0.45 meV, which would raise the ideal plateau about fivefold. The rule was tested on a single-band double oscillator of unit frequency with minima at $\pm3$, where the true coupling was 1.10 times the estimate. For two bands it is an estimate: solving the two-band equations for the field-confined levels gives an anticrossing with $M=0.54$ to 0.57 meV, depending on the walls, which raises the ideal plateau seven- to eightfold. At that coupling $\hbar/2M\approx0.6$ ps and the plateau factor is 0.88, so the weak-coupling condition holds less well than for 0.20 meV.

## Comparison with real bilayers

The current is an order-of-magnitude value, because the coupling is exponentially sensitive. At fixed prefactor, a field 10% higher lowers $S$ by 0.79 and raises $J$ by a factor of about 2.2. The assumption of constant $M$ is also imperfect: $\Delta_*=25.8$ meV, so at 10 meV overlap and fixed field $|M|^2$ has fallen to 0.68 of its initial value. With this decay included in the integral over detuning, the broadened current is about 5.2 µA/µm². No flat plateau survives at these widths: the current is 0.31 at $-10$ meV and 3.6 at zero, peaks at 5.7 near 4 meV and falls to 3.7 at 20 meV. If the overlap is instead raised by a stronger field, the fall is smaller, because $S$ decreases with $F$.

Uniform thickness is the more serious assumption for the shape of the onset. At fixed field, removing a 0.3 nm monolayer changes the potential drop by 18 meV. If confinement shifts are neglected, a region with 10 meV overlap moves to $-8$ meV. Its current fraction then falls from 0.92 to between 0.06 and 0.25, the values at $-10$ and $-2$ meV. Such variations can smear the step far more than the 2 meV contact widths, and they also weaken momentum conservation.

The light-hole character matters too. A heavy-hole state at $k=0$ has orbitals $p_x\pm ip_y$, without the $z$ component that couples to an $s$-like conduction state through motion across the body. Its coupling starts linearly in $k$, so Remark 2 gives a linear onset. With the midgap decay constant and the same crossing momentum, the squared heavy-hole coupling is about 3% of the light-hole one. Full valence-band mixing could change this number. In an unstrained well the highest heavy-hole subband also lies above the light-hole one, here by roughly 0.16 eV if the split-off band is ignored and 0.12 eV if it is included. It overlaps first, so the light-hole step is not the first onset of current in such a device. The hole mass 0.10 is also only an assumed value. In a Luttinger model of this well the light-hole subband lies within a few tens of meV of the second heavy-hole subband. Without the split-off band its in-plane mass is about 0.04. With it the two subbands nearly coincide and mix, and the light-hole pair splits into branches that shift by about $-15$ and $+19$ meV in hole energy at the crossing momentum. The near-coincidence depends on the parameters, but a parabolic, spin-degenerate hole subband is not assured, and the step can be strongly altered.

Three other corrections are small here: thermal occupation, nonparabolicity of the electron subband and a moderate mass anisotropy. Including reverse tunnelling, the occupation factor is $f_v(1-f_c)-f_c(1-f_v)=f_v-f_c$. It is 0.994 at 300 K and 0.3 V bias if the crossing energy lies midway between the two Fermi levels. It would be much smaller for a bias well below $4k_BT/e\approx0.1$ V. Nonparabolicity raises the electron mass by 1.8%, and changes of $+20\%$ and $-20\%$ in the reduced mass along the two axes multiply the current by 0.98. The effect of phonons is not calculated here, and its size is left open. A 35 meV optical phonon has thermal occupation 0.35, so phonon absorption may add current below the onset. The numerical output below lists the values used.

## Computed results

```
TESTS (atomic units)
lattice sum / step formula, overlap 0.3, 0.6, 1.0: 1.00000 1.00000 1.00000
lattice sum / formula, elliptical masses: 1.00000
coherent transfer / golden rule at 2Mt = 0.4: 0.9836
coherent transfer / golden rule at 2Mt = 2.0: 0.7122
double-well coupling / rough exponent rule: 1.096
EXAMPLE INPUTS (rough)
gap 0.75 eV, bulk electron mass 0.04 m0
in-plane masses: electron 0.05, hole 0.10 m0
field 0.6 MV/cm, subband spacing 0.10 eV
coupling M 0.20 meV, overlap 10 meV
fill and drain widths 2.0 meV each
gate length 50 nm, bias 0.3 V, T 300 K
STEP
reduced mass 0.03333 m0
plateau current density 3.6014e-12 atomic units
plateau current density 8.518 uA/um^2 = 851.8 A/cm^2
current per gate width 0.4259 uA/um
crossing wave number 0.0935 1/nm
BROADENED ONSET
overlap  -10 meV: fraction 0.0628, J 0.535 uA/um^2
overlap   -2 meV: fraction 0.2482, J 2.114 uA/um^2
overlap    0 meV: fraction 0.4903, J 4.177 uA/um^2
overlap    2 meV: fraction 0.7324, J 6.239 uA/um^2
overlap   10 meV: fraction 0.9178, J 7.818 uA/um^2
plateau reduction by finite M: 0.9806
hbar/overlap 0.0658 ps
hbar/width 0.3291 ps
hbar/(2M) 1.6455 ps
transit widths: electron 2.85, hole 1.43 meV
NEGLECTED EFFECTS (rough sizes)
hbar times interband velocity 0.8452 eV nm
tunnelling exponent at k = 0: 8.712
coupling estimated from exponent 0.204 meV
overlap for 1/e fall of M^2: 25.83 meV
M^2 at the overlap / M^2 at k = 0: 0.6790
thermal occupation factor 0.9940
electron kinetic energy at crossing 6.67 meV
electron mass rise by nonparabolicity, factor 1.0178
reduced mass +20 and -20 percent on two axes, factor 0.9798
heavy/light-hole squared coupling at crossing 0.0330
potential drop over 0.3 nm monolayer 18.0 meV
occupation of 35 meV optical phonon 0.348
```
